# Why temperature alone sets the GeO pressure over germanium and its dioxide: a program that tests the result

```python
"""
Result under test: over coexisting pure Ge and pure GeO2 the equilibrium
GeO pressure is
    p(GeO) = p0 * exp((g_Ge + g_GeO2 - 2 g_GeO) / 2),
a function of temperature only.  Over one solid alone it depends on p(O2):
    Ge alone:   P(GeO) = K1 * sqrt(P(O2))
    GeO2 alone: P(GeO) = K2 / sqrt(P(O2))
Symbols: g = standard chemical potential / (R T), P = p / p0, p0 = 1 bar,
K1 = exp(g_Ge + g_O2/2 - g_GeO), K2 = exp(g_GeO2 - g_GeO - g_O2/2).
The independent road is numerical minimisation of the Helmholtz energy of a
sealed box, in which no equilibrium constant appears.
Amounts n in the box are expressed as the pressure n R T / V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import xlogy

R = const.R
P0 = const.bar
TORR = const.torr
MILLITORR = 1e-3 * TORR
T_REF = 298.15

# Rough typical inputs: enthalpy of formation (J/mol), entropy and mean heat
# capacity (J/mol/K); the dioxide is the hexagonal crystal, which is metastable
# at the temperatures used here and is assumed not to convert to rutile.
DATA = {
    "Ge": (0.0, 31.0, 25.0),
    "GeO2": (-555e3, 55.0, 65.0),
    "GeO": (-40e3, 224.0, 34.0),
    "O2": (0.0, 205.0, 32.0),
}


def reduced_potentials(temperature):
    result = {}
    for name, (enthalpy, entropy, capacity) in DATA.items():
        h = enthalpy + capacity * (temperature - T_REF)
        s = entropy + capacity * np.log(temperature / T_REF)
        result[name] = (h - temperature * s) / (R * temperature)
    return result


def single_solid_constants(g):
    k1 = np.exp(g["Ge"] + g["O2"] / 2 - g["GeO"])
    k2 = np.exp(g["GeO2"] - g["GeO"] - g["O2"] / 2)
    return k1, k2


def coexistence_geo(g):
    return np.exp((g["Ge"] + g["GeO2"] - 2 * g["GeO"]) / 2)


def lowest(function, low, high):
    """Minimum of a convex function on an interval, ends included."""
    points = [low, high]
    if high - low > 1e-13:
        found = minimize_scalar(function, bounds=(low, high), method="bounded",
                                options={"xatol": 1e-11, "maxiter": 500})
        points.append(float(found.x))
    values = [float(function(x)) for x in points]
    best = int(np.argmin(values))
    return points[best], values[best]


def equilibrate(g, germanium, oxygen, unit=1.0, diluent=0.0):
    """Minimise the Helmholtz energy of a sealed box holding given numbers of
    Ge and O atoms.  unit = pressure unit of the amounts divided by p0.
    diluent = amount of an inert element dissolved ideally in the germanium.
    Returns the amounts of GeO gas, O2 gas, solid Ge and solid GeO2."""

    def solids(geo, o2):
        dioxide = max((oxygen - geo - 2 * o2) / 2, 0.0)
        metal = max(germanium - geo - dioxide, 0.0)
        return metal, dioxide

    def energy(geo, o2):
        metal, dioxide = solids(geo, o2)
        total = metal * g["Ge"] + dioxide * g["GeO2"]
        total += geo * (g["GeO"] - 1) + xlogy(geo, geo * unit)
        total += o2 * (g["O2"] - 1) + xlogy(o2, o2 * unit)
        if diluent > 0:
            fraction = metal / (metal + diluent)
            total += xlogy(metal, fraction) + diluent * np.log(1 - fraction)
        return total

    def best_o2(geo):
        low = max(0.0, (oxygen + geo) / 2 - germanium)
        high = max(low, (oxygen - geo) / 2)
        return lowest(lambda o2: energy(geo, o2), low, high)

    geo, _ = lowest(lambda x: best_o2(x)[1], 0.0, min(germanium, oxygen))
    o2, _ = best_o2(geo)
    return (geo, o2) + solids(geo, o2)


def close(a, b, tolerance=1e-5):
    return abs(a - b) <= tolerance * abs(b)


# --- Round model energies, chosen so that every species is visible ---------
model = {"Ge": 0.0, "GeO2": -1.0, "GeO": 0.6, "O2": 0.0}
k1_model, k2_model = single_solid_constants(model)
geo_model = coexistence_geo(model)
o2_model = k2_model / k1_model
print("Model box, amounts and pressures in units of p0")
print(f"predicted coexistence: GeO {geo_model:.4f}, O2 {o2_model:.4f}")
print("Ge atoms, O atoms -> GeO, O2, solid Ge, solid GeO2")

for atoms in [(4.0, 2.0), (2.0, 3.0), (5.0, 8.0)]:
    state = equilibrate(model, *atoms)
    assert min(state[2:]) > 0.1
    assert close(state[0], geo_model) and close(state[1], o2_model)
    print("both:  %.1f %.1f -> %.4f %.4f %.4f %.4f" % (atoms + state))

for atoms in [(3.0, 0.3), (3.0, 0.6), (3.0, 0.9)]:
    state = equilibrate(model, *atoms)
    assert state[2] > 0.1 and state[3] < 1e-6 and state[1] < o2_model
    assert close(state[0], k1_model * np.sqrt(state[1]))
    print("Ge:    %.1f %.1f -> %.4f %.4f %.4f %.4f" % (atoms + state))

for atoms in [(1.0, 4.0), (1.0, 6.0), (1.0, 8.0)]:
    state = equilibrate(model, *atoms)
    assert state[3] > 0.1 and state[2] < 1e-6 and state[1] > o2_model
    assert close(state[0], k2_model / np.sqrt(state[1]))
    print("GeO2:  %.1f %.1f -> %.4f %.4f %.4f %.4f" % (atoms + state))

# Impure germanium: the pressure must again depend on the filling.
diluted = []
for atoms in [(3.0, 3.0), (3.0, 4.0)]:
    state = equilibrate(model, *atoms, diluent=1.0)
    fraction = state[2] / (state[2] + 1.0)
    assert min(state[2:]) > 0.1
    assert close(state[0], geo_model * np.sqrt(fraction))
    diluted.append(state[0])
    print(f"diluted Ge, O atoms {atoms[1]:.1f}: x(Ge) {fraction:.4f}, "
          f"GeO {state[0]:.4f}")
assert abs(diluted[0] / diluted[1] - 1) > 0.01

# --- Germanium and oxygen with the rough thermochemical inputs --------------
T = 800.0
g = reduced_potentials(T)
k1, k2 = single_solid_constants(g)
p_geo = coexistence_geo(g) * P0
p_o2 = k2 / k1 * P0


def reaction_sum(index):
    return 2 * DATA["GeO"][index] - DATA["Ge"][index] - DATA["GeO2"][index]


print("Rough inputs: H (kJ/mol), S (J/mol/K), Cp (J/mol/K)")
for name, (enthalpy, entropy, capacity) in DATA.items():
    print(f"{name}: {enthalpy/1e3:.0f}, {entropy:.0f}, {capacity:.0f}")
dH = reaction_sum(0) + reaction_sum(2) * (T - T_REF)
dS = reaction_sum(1) + reaction_sum(2) * np.log(T / T_REF)
dG = dH - T * dS
print(f"Ge + GeO2 = 2 GeO at {T:.0f} K: dH {dH/1e3:.1f} kJ/mol, "
      f"dS {dS:.1f} J/mol/K, dG {dG/1e3:.1f} kJ/mol")
print(f"K1 {k1:.3e}, K2 {k2:.3e} (dimensionless, p0 = 1 bar)")
print(f"coexistence GeO pressure {p_geo/TORR:.3e} Torr = {p_geo:.3e} Pa")
print(f"coexistence O2 pressure {p_o2/TORR:.2e} Torr")
print(f"O2 molecules per m3 at that pressure {p_o2/(const.k*T):.2e}")

print("O2 pressure / coexistence value -> equilibrium GeO (Torr), solid")
for ratio in [1e-4, 1e-2, 1.0, 1e2, 1e4]:
    root = np.sqrt(ratio * p_o2 / P0)
    pressure = min(k1 * root, k2 / root) * P0
    solid = "both" if ratio == 1 else ("Ge" if ratio < 1 else "GeO2")
    print(f"{ratio:.0e} -> {pressure/TORR:.3e}, {solid}")

# Dose curve: the minimiser against twice the dose, cut off at saturation.
GERMANIUM = 2.0
print(f"Sealed box, {T:.0f} K, Ge supply {GERMANIUM:.1f} mTorr equivalent")
print("O2 dose -> GeO pressure, solid GeO2 (all mTorr equivalent)")
for temperature in [750.0, T]:
    potentials = reduced_potentials(temperature)
    saturation = coexistence_geo(potentials) * P0 / MILLITORR
    for dose in [0.05, 0.10, 0.15, 0.40, 0.80, 1.20]:
        state = equilibrate(potentials, GERMANIUM, 2 * dose,
                            unit=MILLITORR / P0)
        assert state[2] > 0.1
        assert close(state[0], min(2 * dose, saturation))
        if temperature == T:
            print(f"{dose:.2f} -> {state[0]:.4f}, {state[3]:.4f}")


# Temperature law: finite difference of ln p against the reaction enthalpy.
def log_pressure(inverse_temperature):
    return np.log(coexistence_geo(reduced_potentials(1 / inverse_temperature)))


step = 1e-6
slope = (log_pressure(1 / T + step) - log_pressure(1 / T - step)) / (2 * step)
assert close(-slope * R, dH / 2, 1e-4)
print(f"slope energy per GeO {-slope*R/1e3:.1f} kJ/mol = "
      f"{-slope*const.k/const.e:.3f} eV")
for temperature in [700.0, 750.0, 800.0, 850.0, 900.0]:
    pressure = coexistence_geo(reduced_potentials(temperature)) * P0
    print(f"{temperature:.0f} K: GeO {pressure/TORR:.2e} Torr")

# --- Film in a sealed gap, and sizes of the neglected effects ---------------
mass_ge, mass_o = 72.63e-3, 16.00e-3            # kg/mol
density_ge, density_dioxide = 5.3e3, 4.3e3      # kg/m3, rough
volume_ge = mass_ge / density_ge
volume_dioxide = (mass_ge + 2 * mass_o) / density_dioxide
film, gap = 5e-9, 0.10
used = p_geo * gap / (R * T) / 2 * volume_dioxide
assert used < film
print(f"film {film*1e9:.0f} nm, gap {gap*100:.0f} cm: "
      f"GeO2 used to fill gap {used*1e9:.4f} nm")

enthalpy_error = 10e3
form_shift = 15e3
print(f"factor for {enthalpy_error/1e3:.0f} kJ/mol lower reaction enthalpy: "
      f"{np.exp(enthalpy_error/(2*R*T)):.2f}")
print(f"factor for GeO2 form {form_shift/1e3:.0f} kJ/mol higher / lower: "
      f"{np.exp(form_shift/(2*R*T)):.2f} / {np.exp(-form_shift/(2*R*T)):.2f}")
surface_energy, radius = 0.3, 10e-9             # J/m2 and m, rough
curvature = 2 * surface_energy * volume_dioxide / radius / (2 * R * T)
print(f"GeO2 grains, radius {radius*1e9:.0f} nm, {surface_energy:.1f} J/m2: "
      f"GeO up {100*np.expm1(curvature):.1f} %")
inert = 760 * TORR
squeeze = (volume_ge + volume_dioxide) * inert / (2 * R * T)
print(f"inert gas at {inert/TORR:.0f} Torr: GeO up "
      f"{100*np.expm1(squeeze):.4f} %")
pair_energy, pair_entropy = 190e3, 150.0        # rough, 2 GeO = (GeO)2
# At 800 K the pair share grows 4.5 times per 10 kJ/mol of extra binding, so
# these rough values do not show that pairs are negligible.
pair_constant = np.exp(pair_energy / (R * T) - pair_entropy / R)
print(f"(GeO)2, rough {pair_energy/1e3:.0f} kJ/mol, {pair_entropy:.0f} "
      f"J/mol/K: {100*pair_constant*p_geo/P0:.1f} % of GeO pressure")

# Greatest loss of the hexagonal crystal into open vacuum as single GeO
# molecules, from the kinetic theory flux; (GeO)2 pairs are not counted.
molecule = (mass_ge + mass_o) / const.N_A
flux = p_geo / np.sqrt(2 * np.pi * molecule * const.k * T)
speed = np.sqrt(const.k * T / molecule)
integral, _ = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)
assert close(flux, p_geo / (const.k * T) * speed * integral, 1e-8)
loss = flux / 2 / const.N_A * volume_dioxide
print(f"open vacuum, hexagonal GeO2 lost as single GeO: at most {loss*1e9:.1f} nm/s")

print("no test failed")
```

Output:

```
Model box, amounts and pressures in units of p0
predicted coexistence: GeO 0.3329, O2 0.3679
Ge atoms, O atoms -> GeO, O2, solid Ge, solid GeO2
both:  4.0 2.0 -> 0.3329 0.3679 3.2014 0.4657
both:  2.0 3.0 -> 0.3329 0.3679 0.7014 0.9657
both:  5.0 8.0 -> 0.3329 0.3679 1.2014 3.4657
Ge:    3.0 0.3 -> 0.1502 0.0749 2.8498 0.0000
Ge:    3.0 0.6 -> 0.2346 0.1827 2.7654 0.0000
Ge:    3.0 0.9 -> 0.3005 0.2998 2.6995 0.0000
GeO2:  1.0 4.0 -> 0.1928 1.0964 0.0000 0.8072
GeO2:  1.0 6.0 -> 0.1403 2.0702 0.0000 0.8597
GeO2:  1.0 8.0 -> 0.1155 3.0577 0.0000 0.8845
diluted Ge, O atoms 3.0: x(Ge) 0.6580, GeO 0.2700
diluted Ge, O atoms 4.0: x(Ge) 0.5979, GeO 0.2574
Rough inputs: H (kJ/mol), S (J/mol/K), Cp (J/mol/K)
Ge: 0, 31, 25
GeO2: -555, 55, 65
GeO: -40, 224, 34
O2: 0, 205, 32
Ge + GeO2 = 2 GeO at 800 K: dH 464.0 kJ/mol, dS 340.3 J/mol/K, dG 191.7 kJ/mol
K1 1.612e+07, K2 1.880e-20 (dimensionless, p0 = 1 bar)
coexistence GeO pressure 4.129e-04 Torr = 5.505e-02 Pa
coexistence O2 pressure 8.75e-25 Torr
O2 molecules per m3 at that pressure 1.06e-02
O2 pressure / coexistence value -> equilibrium GeO (Torr), solid
1e-04 -> 4.129e-06, Ge
1e-02 -> 4.129e-05, Ge
1e+00 -> 4.129e-04, both
1e+02 -> 4.129e-05, GeO2
1e+04 -> 4.129e-06, GeO2
Sealed box, 800 K, Ge supply 2.0 mTorr equivalent
O2 dose -> GeO pressure, solid GeO2 (all mTorr equivalent)
0.05 -> 0.1000, 0.0000
0.10 -> 0.2000, 0.0000
0.15 -> 0.3000, 0.0000
0.40 -> 0.4129, 0.1935
0.80 -> 0.4129, 0.5935
1.20 -> 0.4129, 0.9935
slope energy per GeO 232.0 kJ/mol = 2.404 eV
700 K: GeO 2.80e-06 Torr
750 K: GeO 4.03e-05 Torr
800 K: GeO 4.13e-04 Torr
850 K: GeO 3.20e-03 Torr
900 K: GeO 1.97e-02 Torr
film 5 nm, gap 10 cm: GeO2 used to fill gap 0.0101 nm
factor for 10 kJ/mol lower reaction enthalpy: 2.12
factor for GeO2 form 15 kJ/mol higher / lower: 3.09 / 0.32
GeO2 grains, radius 10 nm, 0.3 J/m2: GeO up 11.6 %
inert gas at 760 Torr: GeO up 0.0290 %
(GeO)2, rough 190 kJ/mol, 150 J/mol/K: 2.0 % of GeO pressure
open vacuum, hexagonal GeO2 lost as single GeO: at most 11.0 nm/s
no test failed
```
